IDEAL THERMAL RESISTIVITY: VERTICAL AND HORIZONTAL PROCESSES

1. Premises and conventions

The metal has one isotropic band with Fermi wavevector k_F and Fermi speed v_F. The electron charge is −e. V is the volume and N₀ the density of states at the Fermi level per spin and per volume. "Ideal" means that phonons are the sole scatterers. Heat carried by the lattice is left out.

(a) Degenerate limit: all results are of leading order in k_B T/E_F and ħω/E_F. Density of states, speed and |k| then take their Fermi values, and energy integrals run from −∞ to ∞.
(b) The phonons are in thermal equilibrium at the local temperature.
(c) Debye spectrum: ω = sq for q ≤ q_D, and k_B Θ = ħ s q_D. Longitudinal phonons scatter, with squared matrix element |M_q|² = Cq/V, C constant.
(d) Umklapp processes are left out: q = |k′ − k| ≤ q_D, with q_D ≤ 2k_F.
(e) A steady state linear in the applied fields exists.

Notation:
η = (ε − μ)/(k_B T), z = ħω/(k_B T), x = Θ/T, r = k_F/q_D
f(η) = 1/(e^η + 1), n(z) = 1/(e^z − 1)
J_n(x) = ∫₀ˣ zⁿ dz / [(e^z − 1)(1 − e^−z)]
L₀ = (π²/3)(k_B/e)²

ρ is the electrical resistivity, W = 1/κ the thermal resistivity at zero electric current, and L = κ/(σT) = ρ/(WT) the Lorenz ratio.

A process is called horizontal in so far as it turns the direction of k, and vertical in so far as it changes η.

2. Linearised Boltzmann equation

Write the distribution as f_k = f₀ + φ(k)(−∂f₀/∂ε). Since −∂f₀/∂ε = f₀(1 − f₀)/(k_B T), to first order

f_k/(1 − f_k) = [f₀/(1 − f₀)] [1 + φ/(k_B T)].

Let w(k→k′) be the transition rate. The golden rule gives

w(k→k′) = (2π/ħ)|M_q|² [n δ(ε′ − ε − ħω) + (n + 1) δ(ε′ − ε + ħω)].

The first term is absorption, the second emission. For ε′ = ε + ħω,

f₀(1 − f₀′) / [f₀′(1 − f₀)] = e^z = (n + 1)/n,

so the equilibrium flow Γ(k,k′) = w(k→k′) f₀(1 − f₀′) is symmetric in k and k′.

The net flow from k to k′ is

w(k→k′) f_k(1 − f_k′) − w(k′→k) f_k′(1 − f_k)
= (1 − f_k)(1 − f_k′) [w(k→k′) f_k/(1 − f_k) − w(k′→k) f_k′/(1 − f_k′)].

The square bracket vanishes in equilibrium. To first order the prefactor therefore takes its equilibrium value, and the net flow is Γ(k,k′)[φ(k) − φ(k′)]/(k_B T). The net loss from state k defines a linear operator P:

(Pφ)(k) = (1/k_B T) Σ_k′ Γ(k,k′) [φ(k) − φ(k′)].

Let the fields point along the unit vector u. The electric field E and the gradients enter the streaming term as

v·∇f₀ − eE·v ∂f₀/∂ε = (−∂f₀/∂ε) v·[∇μ + eE + (ε − μ)∇T/T].

Streaming equals the gain by collisions, −Pφ. Hence

Pφ = F X₁ + G X₂,
X₁ = (−∂f₀/∂ε) v·u, X₂ = (−∂f₀/∂ε) η v·u,
F = −(eE + ∇μ)·u, G = −k_B ∇T·u.

3. Currents and decoupling

Define (a,b) = Σ_k a(k) b(k), for one spin. The equilibrium part of the distribution carries no current. With the factor 2 for spin, the electric and heat currents along u are

J = −(2e/V)(φ, X₁), Q = (2k_B T/V)(φ, X₂).

Under η → −η for all states at fixed directions, f(−η)[1 − f(−η′)] = f(η′)[1 − f(η)], and the two delta functions change places. So Γ(k,k′) goes over into Γ(k′,k), which equals Γ(k,k′). P therefore preserves parity in η. X₁ is even in η and X₂ is odd.

The response to G is thus odd in η, and it carries no electric current. The condition J = 0 then gives F = 0 for heat conduction.

Let ψ₁ and ψ₂ solve Pψ₁ = X₁ and Pψ₂ = X₂. Then

σ = (2e²/V)(ψ₁, X₁), κ = (2k_B² T/V)(ψ₂, X₂).

4. Variational bound

Because Γ is symmetric,

(φ, Pφ) = (1/2k_B T) Σ_k Σ_k′ Γ(k,k′) [φ(k) − φ(k′)]² ≥ 0.

P is thus symmetric and non-negative, and the Cauchy–Schwarz inequality holds for the form (a, Pb). With Pψ = X,

(φ, X)² = (φ, Pψ)² ≤ (φ, Pφ)(ψ, Pψ) = (φ, Pφ)(ψ, X).

Every trial function φ with (φ, X) ≠ 0 thus gives a lower bound on (ψ, X), hence an upper bound on the resistivity. The first variational results use one trial function each:

φ₁ = k̂·u for ρ, φ₂ = η k̂·u for W.

With P₁₁ = (φ₁, Pφ₁) and P₂₂ = (φ₂, Pφ₂), they are

ρ = V P₁₁ / [2e² (φ₁, X₁)²]
W = V P₂₂ / [2k_B² T (φ₂, X₂)²].

From here on ρ and W denote these values, and L their ratio ρ/(WT).

The average of (k̂·u)² over directions is 1/3. The energy integrals are ∫(−f′)dη = 1 and ∫η²(−f′)dη = π²/3. Therefore

(φ₁, X₁) = D, (φ₂, X₂) = (π²/3) D, D = V N₀ v_F/3.

Dividing the two resistivities,

W/ρ = [e²/(k_B² T)] (3/π²)² P₂₂/P₁₁ = [1/(L₀T)] (3/π²) P₂₂/P₁₁. (1)

What remains is the ratio P₂₂/P₁₁.

5. Reduction to integrals over q and η

In the double sum, exchanging k and k′ turns each emission term into an absorption term with the same [φ(k) − φ(k′)]². The sum is twice its absorption part, which cancels the factor 1/2:

(φ, Pφ) = (1/k_B T) Σ_k Σ_k′ (2π/ħ)|M_q|² n f₀(1 − f₀′) δ(ε′ − ε − ħω) [φ(k) − φ(k′)]².

Let θ be the angle between k and k′. On the Fermi sphere q² = 2k_F²(1 − cos θ), so q dq = k_F² sin θ dθ. The fraction of directions k′ in dθ is

½ sin θ dθ = q dq/(2k_F²).

Each sum over states becomes V N₀ times an integral over energy and an average over directions. The delta function removes one energy integral, and the other is k_B T ∫dη. With |M_q|² = Cq/V,

(φ, Pφ) = B ∫₀^{q_D} q² dq n(z) ∫dη f(η)[1 − f(η+z)] ⟨[φ(k) − φ(k′)]²⟩, (2)
B = πC V N₀²/(ħk_F²).

The brackets ⟨ ⟩ denote the average over joint rotations of k and k′. For a vector a, this average of (a·u)² is a²/3.

For φ₁:

⟨[φ₁(k) − φ₁(k′)]²⟩ = |k̂ − k̂′|²/3 = 2(1 − cos θ)/3 = q²/(3k_F²).

For φ₂, with η′ = η + z:

|ηk̂ − η′k̂′|² = η² + η′² − 2ηη′ cos θ
= (η′ − η)² + 2ηη′(1 − cos θ)
= z² + η(η + z) q²/k_F². (3)

One third of this is the average. The term z² is the vertical part: it carries no factor 1 − cos θ. The term with q²/k_F² is the horizontal part. It is negative when η and η′ have opposite signs.

6. The two energy integrals

Subtracting the reverse product,

f(η) − f(η+z) = f(η)[1 − f(η+z)] − f(η+z)[1 − f(η)] = f(η)[1 − f(η+z)] (1 − e^−z).

Hence f(η)[1 − f(η+z)] = [f(η) − f(η+z)]/(1 − e^−z).

First integral. The area between two Fermi functions displaced by z is z, so

I₀(z) = ∫dη f(η)[1 − f(η+z)] = z/(1 − e^−z). (4)

Second integral. Put η = y − z/2. Then η(η + z) = y² − z²/4, and

f(y − z/2) − f(y + z/2) = ∫ dt [−f′(y + t)], t from −z/2 to z/2.

For fixed t, the substitution s = y + t gives

∫dy y² [−f′(y + t)] = ∫ds (s − t)² [−f′(s)] = π²/3 + t²,

since the term linear in s is odd. Integrating over t yields π²z/3 + z³/12. The constant −z²/4 contributes −z³/4. The sum is π²z/3 − z³/6, so

I₂(z) = ∫dη η(η+z) f(η)[1 − f(η+z)] = [z/(1 − e^−z)] (π²/3 − z²/6). (5)

7. The electrical resistivity

Insert (4) in (2) and use q = q_D z/x:

P₁₁ = [B/(3k_F²)] ∫₀^{q_D} q⁴ dq z/[(e^z − 1)(1 − e^−z)]
= K x⁻⁵ J₅(x), K = B q_D⁵/(3k_F²).

With ρ = V P₁₁/(2e²D²) this is

ρ = A (T/Θ)⁵ J₅(Θ/T), A = 3πC q_D⁵/(2ħe² k_F⁴ v_F²). (6)

8. The thermal resistivity

The vertical part of (3) gives

(B/3) ∫₀^{q_D} q² dq z³/[(e^z − 1)(1 − e^−z)] = (B q_D³/3) x⁻³ J₅(x) = K x⁻⁵ r² x² J₅(x).

Two powers of q are missing here compared with P₁₁, and two powers of z stand in their place. The same integral J₅ results, with the extra factor r²x².

The horizontal part, with (5), gives

[B/(3k_F²)] ∫₀^{q_D} q⁴ dq n(z) I₂(z) = K x⁻⁵ [(π²/3) J₅(x) − J₇(x)/6].

Adding the two parts and dividing by P₁₁,

P₂₂/P₁₁ = (π²/3) [1 + (3/π²) r² x² − J₇(x)/(2π² J₅(x))]. (7)

Put (7) and (6) in (1):

W = [A/(L₀T)] (T/Θ)⁵ { [1 + (3/π²)(k_F/q_D)²(Θ/T)²] J₅(Θ/T) − J₇(Θ/T)/(2π²) }. (8)

This is the first variational result for the ideal thermal resistivity. The constant A cancels from the Lorenz ratio:

L₀/L = 1 + (3/π²)(k_F/q_D)²(Θ/T)² − J₇(Θ/T)/[2π² J₅(Θ/T)]. (9)

9. Limits and a bound

Low temperature, x → ∞. One integration by parts gives

J_n(∞) = n ∫₀^∞ z^{n−1} dz/(e^z − 1) = n! ζ(n).

J₅ and J₇ tend to constants, so the term with x² dominates the braces of (8):

W → (3/π²)(A/L₀)(k_F/q_D)² 5! ζ(5) T²/Θ³. (10)

So W ∝ T², while (6) gives ρ ∝ T⁵. For the Lorenz ratio,

L/L₀ → (π²/3)(q_D/k_F)²(T/Θ)². (11)

The thermal phonons have q of order q_D T/Θ. The squared turn of the electron, q²/k_F², then falls as T², while z² stays of order one. The change in η relaxes φ₂ even when the turn is small, whereas in P₁₁ the same processes count with the weight q²/(3k_F²). This is why L falls below L₀.

High temperature, x → 0. Here (e^z − 1)(1 − e^−z) → z², so J_n → x^{n−1}/(n − 1). Then J₅ → x⁴/4, J₇ → x⁶/6 and J₇/J₅ → 2x²/3. To order x²,

L₀/L = 1 + (x²/π²)(3r² − 1/3). (12)

Hence L → L₀, ρ → AT/(4Θ) and W → A/(4L₀Θ), independent of T.

Bound at every finite T. In J₇ the variable obeys z ≤ x, so J₇ < x²J₅. Equation (9) then gives

L₀/L > 1 + (x²/π²)(3r² − 1/2).

Premise (d) means r ≥ 1/2, so 3r² ≥ 3/4 and the bracket is positive. Thus L < L₀ throughout the model.

10. Illustration: copper as a wiring metal, 20 K to 300 K

Two parameters enter (9): Θ and k_F/q_D. For Θ take the compiled Debye temperature of copper, 343 K (listed by Wikipedia). Its use as the cutoff of the longitudinal branch is part of the model. The number of conduction electrons per atom is assumed to be Z = 1.

With n_a atoms per volume, counting states in k-space gives

k_F³ = 3π² Z n_a, q_D³ = 6π² n_a, k_F/q_D = (Z/2)^{1/3}.

Numerically k_F/q_D = 0.794, so q_D/k_F = 1.26. This is below 2, as premise (d) requires.

Worked case, T = 100 K:

x = Θ/T = 3.43
J₅(x) = 19.2, J₇(x) = 139
vertical term (3/π²)r²x² = 2.25
horizontal term 1 − J₇/(2π²J₅) = 0.634
L₀/L = 2.25 + 0.634 = 2.89
L/L₀ = 0.346

The vertical term is the larger of the two. With L₀ = 2.44 × 10⁻⁸ V²/K², the model's Lorenz ratio is L = 8.46 × 10⁻⁹ V²/K².

The same steps at the other temperatures:

T (K) | vertical | horizontal | L/L₀
20 | 56.3 | −1.06 | 0.0181
50 | 9.01 | −0.152 | 0.113
100 | 2.25 | 0.634 | 0.346
200 | 0.563 | 0.903 | 0.682
300 | 0.250 | 0.956 | 0.829

L/L₀ rises from row to row. At 20 K the horizontal term is negative, because transitions across the Fermi level outweigh the rest in I₂. The sum of both terms stays positive, as the square in (3) demands. The low-temperature form (11) gives L/L₀ = 0.0178 at 20 K, against 0.0181 from (9). At 300 K the vertical term is smaller than the horizontal one, and L/L₀ has reached 0.829.

These values belong to the model with premises (a) to (e), the stated Θ and the assumed Z.